# Converting and validating electromechanical constants of a 4mm crystal: test program

```python
"""Conversion of 4mm piezoelectric data with a positive-definiteness gate.

Result under test: for S = s T + d^t E, D = d T + epsT E, the matrix
M = [[s, d^t], [d, epsT]] is positive definite exactly when seven closed-form
quantities are positive; then c = 1/s, e = d c, epsS = epsT - d c d^t.
S strain (engineering shear), T stress, E field, D displacement,
s compliance at constant E, epsT free and epsS clamped permittivity.
Units: s in 1/TPa, d in pC/N, eps in pF/m, so M(SI) = 1e-12 * M;
c comes out in TPa and e in C/m^2. The polar axis is 3.
Order of constants: s11 s12 s13 s33 s44 s66 d31 d33 d15 eps11 eps33.
"""
import numpy as np
from scipy.constants import epsilon_0

EPS0 = epsilon_0 * 1e12  # pF/m
PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
rng = np.random.default_rng(7)


def build(p):
    """9x9 matrix of 4mm form from eleven constants."""
    a11, a12, a13, a33, a44, a66, b31, b33, b15, g11, g33 = p
    m = np.zeros((9, 9))
    m[:3, :3] = [[a11, a12, a13], [a12, a11, a13], [a13, a13, a33]]
    m[3, 3] = m[4, 4] = a44
    m[5, 5] = a66
    m[8, :3] = m[:3, 8] = [b31, b31, b33]
    m[6, 4] = m[4, 6] = m[7, 3] = m[3, 7] = b15
    m[6, 6] = m[7, 7] = g11
    m[8, 8] = g33
    return m


def read(m):
    """Eleven constants from a 9x9 matrix of 4mm form."""
    return np.array([m[0, 0], m[0, 1], m[0, 2], m[2, 2], m[3, 3], m[5, 5],
                     m[8, 0], m[8, 2], m[6, 4], m[6, 6], m[8, 8]])


def convert(p):
    """Closed-form conversion; ValueError names the failing quantity."""
    if not np.all(np.isfinite(p)):
        raise ValueError("non-finite data")
    s11, s12, s13, s33, s44, s66, d31, d33, d15, t11, t33 = p
    plus, minus = s11 + s12, s11 - s12
    delta = s33 * plus - 2 * s13**2
    for name, value in (("s11-s12", minus), ("s11+s12", plus),
                        ("Delta", delta), ("s44", s44), ("s66", s66)):
        if not value > 0:
            raise ValueError(name)
    c_sum, c_diff = s33 / delta, 1 / minus
    c13, c33, c44 = -s13 / delta, plus / delta, 1 / s44
    e31 = d31 * c_sum + d33 * c13
    e33 = 2 * d31 * c13 + d33 * c33
    e15 = d15 * c44
    clamped11 = t11 - d15 * e15
    clamped33 = t33 - 2 * d31 * e31 - d33 * e33
    for name, value in (("eps11S", clamped11), ("eps33S", clamped33)):
        if not value > 0:
            raise ValueError(name)
    return np.array([(c_sum + c_diff) / 2, (c_sum - c_diff) / 2, c13, c33,
                     c44, 1 / s66, e31, e33, e15, clamped11, clamped33])


def verdict(p):
    try:
        convert(p)
        return "accepted"
    except ValueError as error:
        return str(error)


def usual_factors(p):
    """Squares of k31, k33, kp, k15."""
    s11, s12, s13, s33, s44, s66, d31, d33, d15, t11, t33 = p
    return np.array([d31**2 / (s11 * t33), d33**2 / (s33 * t33),
                     2 * d31**2 / ((s11 + s12) * t33), d15**2 / (s44 * t11)])


def rotate(m, r):
    """Energy matrix of the crystal turned by the orthogonal matrix r."""
    a = np.zeros((9, 9))
    for k, (i, j) in enumerate(PAIRS):
        t = np.zeros((3, 3))
        t[i, j] = t[j, i] = 1
        turned = r.T @ t @ r
        a[:6, k] = [turned[q] for q in PAIRS]
    a[6:, 6:] = r.T
    return a.T @ m @ a


def clamped_by_solve(m):
    """Response (T, D) to prescribed (S, E) from the constitutive equations."""
    left = np.block([[m[:6, :6], np.zeros((6, 3))], [-m[6:, :6], np.eye(3)]])
    right = np.block([[np.eye(6), -m[:6, 6:]], [np.zeros((3, 6)), m[6:, 6:]]])
    return np.linalg.solve(left, right)


# Symmetry: group average of a random energy matrix has the 4mm form
quarter = np.array([[0., -1, 0], [1, 0, 0], [0, 0, 1]])
mirror = np.diag([1., -1, 1])
group = [np.linalg.matrix_power(quarter, n) @ f
         for n in range(4) for f in (np.eye(3), mirror)]
b = rng.normal(size=(9, 9))
average = sum(rotate(b @ b.T, r) for r in group) / 8
assert np.allclose(build(read(average)), average, atol=1e-11)
assert np.all(np.abs(read(average)) > 1e-6)

# Example data: round model parameters
data = np.array([8., -2.4, -5., 16., 18., 9., -35., 85., 400.,
                 3000 * EPS0, 170 * EPS0])
M = build(data)
out = convert(data)
c11, c12, c13, c33, c44, c66, e31, e33, e15, cl11, cl33 = out

# Closed forms against direct solution at prescribed strain and field
for p in (data, read(average)):
    response = clamped_by_solve(build(p))
    formula = build(convert(p))
    formula[:6, 6:] *= -1  # T = c S - e^t E
    assert np.allclose(response, formula, rtol=1e-9, atol=1e-9)

# Blocks of the inverse matrix: stiffness at constant D, inverse of epsS
inverse = np.linalg.inv(M)
N = build(out)
c_D = N[:6, :6] + N[:6, 6:] @ np.linalg.inv(N[6:, 6:]) @ N[6:, :6]
assert np.allclose(inverse[:6, :6], c_D, rtol=1e-9, atol=1e-12)
assert np.allclose(inverse[6:, 6:] @ N[6:, 6:], np.eye(3), atol=1e-10)

# Completed square of the stored energy for random loads
for _ in range(20):
    x = rng.normal(size=9)
    shifted = x[:6] + N[:6, 6:] @ x[6:]
    square = shifted @ M[:6, :6] @ shifted + x[6:] @ N[6:, 6:] @ x[6:]
    assert np.isclose(x @ M @ x, square, rtol=1e-10)

# Gate against eigenvalues for random data, good and bad
samples = 6000
low = np.array([-.1, -.6, -.6, -.1, -.1, -.1, -.6, -.6, -.6, -.1, -.1])
high = np.array([1, .6, .6, 1, 1, 1, .6, .6, .6, 1, 1])
trial = rng.uniform(low, high, size=(samples, 11))
lowest = np.linalg.eigvalsh(np.array([build(p) for p in trial]))[:, 0]
gate = np.array([verdict(p) == "accepted" for p in trial])
assert np.array_equal(gate, lowest > 0)
assert gate.sum() > 50 and (~gate).sum() > 50
missed = 0
for p, good in zip(trial, gate):
    if not good and np.linalg.eigvalsh(build(p)[:6, :6])[0] > 0:
        if min(p[9], p[10]) > 0 and usual_factors(p).max() < 1:
            missed += 1
assert missed > 0

# Largest axial coupling by a scan over stress patterns (t, t, t3)
theta = np.linspace(0, np.pi, 200001)
t1, t3 = np.cos(theta), np.sin(theta)
elastic = 2 * (data[0] + data[1]) * t1**2 + 4 * data[2] * t1 * t3 \
    + data[3] * t3**2
ratio = (2 * data[6] * t1 + data[7] * t3)**2 / (elastic * data[10])
k2_axial = 1 - cl33 / data[10]
best = ratio.argmax()
assert np.isclose(ratio[best], k2_axial, rtol=1e-7)
assert np.isclose(t1[best] / t3[best], e31 / e33, rtol=1e-3)
k2_shear = 1 - cl11 / data[9]
d_limit = 1 / np.sqrt(max(k2_axial, k2_shear))
for factor, good in ((0.999, True), (1.001, False)):
    p = data.copy()
    p[6:9] *= factor * d_limit
    assert (np.linalg.eigvalsh(build(p))[0] > 0) == good
    assert (verdict(p) == "accepted") == good

# Faulty set A: sign of d31 lost
bad_a = data.copy()
bad_a[6] *= -1
Ma = build(bad_a)
factors_a = np.sqrt(usual_factors(bad_a))
clamped_a = clamped_by_solve(Ma)[8, 8]
field = 1e5  # V/m, that is 1 kV/cm
load = np.zeros(9)
load[8] = field
load[:6] = -np.linalg.solve(Ma[:6, :6], Ma[:6, 8] * field)
energy_a = 0.5e-12 * load @ Ma @ load  # J/m^3
assert verdict(bad_a) == "eps33S" and factors_a.max() < 1
assert energy_a < 0
assert np.isclose(energy_a, 0.5e-12 * clamped_a * field**2, rtol=1e-9)

# Faulty set B: d15 too large, determinant still positive
bad_b = data.copy()
bad_b[8] = 700.
Mb = build(bad_b)
negative_b = int((np.linalg.eigvalsh(Mb) < 0).sum())
sign_b = np.linalg.slogdet(Mb)[0]
clamped_b = clamped_by_solve(Mb)[6, 6]
assert verdict(bad_b) == "eps11S" and negative_b == 2 and sign_b > 0

# Errors that the gate cannot see
for flipped in ([8], [6, 7, 8]):
    p = data.copy()
    p[flipped] *= -1
    assert np.allclose(np.linalg.eigvalsh(build(p)), np.linalg.eigvalsh(M))
    assert verdict(p) == "accepted"

# Neglected: residual 90-degree domains, uniform stress and field
fraction = 0.01
to_x = np.array([[0., 0, 1], [0, 1, 0], [-1, 0, 0]])
variants = [np.linalg.matrix_power(quarter, n) @ to_x for n in range(4)]
side = sum(rotate(M, r) for r in variants) / 4
mixed = (1 - fraction) * M + fraction * side
assert np.allclose(build(read(mixed)), mixed, atol=1e-9)
assert np.isclose(mixed[8, 8], (1 - fraction) * data[10] + fraction * data[9])
out_mixed = convert(read(mixed))

# Neglected: isothermal versus adiabatic data
temperature, heat = 300., 3e6            # K, J/(m^3 K)
alpha1, alpha3, pyro = 1.5e-5, -1e-5, -2e-4  # 1/K, 1/K, C/(m^2 K)
a = np.zeros(9)
a[:3], a[8] = [alpha1, alpha1, alpha3], pyro
adiabatic = M - 1e12 * temperature / heat * np.outer(a, a)
wide = np.zeros((10, 10))                # rescaled temperature variable
wide[:9, :9] = M
wide[:9, 9] = wide[9, :9] = a * 1e4
wide[9, 9] = heat / temperature * 1e-4
check = np.linalg.inv(np.linalg.inv(wide)[:9, :9])
assert np.allclose(check, adiabatic, rtol=1e-8, atol=1e-8)
out_adiabatic = convert(read(adiabatic))

# Neglected: nonlinearity, quartic Landau energy, field along P
P_s = 0.25                               # C/m^2
dP_rel = (data[10] - EPS0) * 1e-12 * field / P_s
roots = np.roots([1, 0, -1, -2 * dP_rel])
p_field = roots[np.abs(roots.imag) < 1e-9].real.max()
chi_change = 2 / (3 * p_field**2 - 1) - 1
assert np.isclose(chi_change, -3 * dP_rel, rtol=0.02)

# Neglected: eps11 measured 5 K farther from its soft temperature than d15
offset, mismatch = 60., 5.               # K
p = data.copy()
p[9] *= offset / (offset + mismatch)
out_mismatch = convert(p)

# Scatter of the data: half width of the central 68 percent
scatter, draws = 0.03, 4000
accepted = []
for _ in range(draws):
    p = data * (1 + scatter * rng.normal(size=11))
    if verdict(p) == "accepted":
        accepted.append(convert(p))
q16, q84 = np.percentile(np.array(accepted), [16, 84], axis=0)
spread = 50 * (q84 - q16) / np.abs(out)


def percent(new, k):
    return 100 * (new[k] / out[k] - 1)


print("INPUT s11 s12 s13 s33 s44 s66 (1/TPa):", *data[:6])
print("INPUT d31 d33 d15 (pC/N):", *data[6:9])
print(f"INPUT eps11T, eps33T (eps0): {data[9]/EPS0:.0f}, {data[10]/EPS0:.0f}")
print(f"eps11T, eps33T (pF/m): {data[9]:.1f}, {data[10]:.1f}")
print(f"s11+s12, s11-s12 (1/TPa): {data[0]+data[1]:.2f}, "
      f"{data[0]-data[1]:.2f}")
print(f"Delta (1/TPa^2): {data[3]*(data[0]+data[1])-2*data[2]**2:.2f}")
print(f"c11+c12, c11-c12 (GPa): {1e3*(c11+c12):.2f}, {1e3*(c11-c12):.2f}")
print(f"c11, c12, c13 (GPa): {1e3*c11:.2f}, {1e3*c12:.2f}, {1e3*c13:.2f}")
print(f"c33, c44, c66 (GPa): {1e3*c33:.2f}, {1e3*c44:.2f}, {1e3*c66:.2f}")
print(f"e31, e33, e15 (C/m^2): {e31:.3f}, {e33:.3f}, {e15:.3f}")
print(f"eps11S, eps33S (pF/m): {cl11:.1f}, {cl33:.1f}")
print(f"eps11S, eps33S (eps0): {cl11/EPS0:.1f}, {cl33/EPS0:.1f}")
print(f"c33 at constant D (GPa): {1e3*c_D[2,2]:.2f}")
print("k31, k33, kp, k15:", *np.round(np.sqrt(usual_factors(data)), 3))
print(f"largest axial k: {np.sqrt(k2_axial):.4f}")
print(f"stress ratio T1/T3 at largest axial k: {e31/e33:.3f}")
print(f"common factor on all d at the limit: {d_limit:.3f}")
print(f"random sets: {samples}, accepted {gate.sum()}, "
      f"rejected {(~gate).sum()}")
print(f"rejected sets that pass all usual checks: {missed}")
print(f"SET A d31 (pC/N): {bad_a[6]:.0f}, fails at {verdict(bad_a)}")
print("SET A k31, k33, kp, k15:", *np.round(factors_a, 3))
print(f"SET A eps33S: {clamped_a:.1f} pF/m = {clamped_a/EPS0:.1f} eps0")
print(f"SET A clamped energy at {field/1e5:.0f} kV/cm: {energy_a:.2f} J/m^3")
print(f"SET B d15 (pC/N): {bad_b[8]:.0f}, fails at {verdict(bad_b)}")
print(f"SET B eps11S: {clamped_b:.1f} pF/m = {clamped_b/EPS0:.1f} eps0")
print(f"SET B negative eigenvalues: {negative_b}, det sign {sign_b:+.0f}")
print(f"DOMAINS 90-degree fraction (%): {100*fraction:.1f}")
print(f"DOMAINS eps33T, eps33S (eps0): {mixed[8,8]/EPS0:.1f}, "
      f"{out_mixed[10]/EPS0:.1f}")
print(f"DOMAINS change of eps33S, e33, c33 (%): {percent(out_mixed,10):.2f}, "
      f"{percent(out_mixed,7):.2f}, {percent(out_mixed,3):.2f}")
print(f"HEAT T (K), C (J/m^3K): {temperature:.0f}, {heat:.1e}")
print(f"HEAT alpha1, alpha3 (1/K): {alpha1:.1e}, {alpha3:.1e}")
print(f"HEAT pyroelectric coefficient (C/m^2K): {pyro:.1e}")
print(f"HEAT adiabatic change of eps33S, e31, e33, c33 (%): "
      f"{percent(out_adiabatic,10):.2f}, {percent(out_adiabatic,6):.2f}, "
      f"{percent(out_adiabatic,7):.2f}, {percent(out_adiabatic,3):.2f}")
print(f"FIELD (kV/cm), P_s (uC/cm^2): {field/1e5:.0f}, {100*P_s:.0f}")
print(f"FIELD dP/P_s, susceptibility change (%): {100*dP_rel:.3f}, "
      f"{100*chi_change:.3f}")
print(f"MISMATCH (K), soft-temperature offset (K): {mismatch:.0f}, "
      f"{offset:.0f}")
print(f"MISMATCH change of eps11T, eps11S (%): "
      f"{100*(p_ratio := offset/(offset+mismatch))-100:.2f}, "
      f"{percent(out_mismatch,9):.2f}")
print(f"SCATTER of inputs (%): {100*scatter:.0f}, draws {draws}, "
      f"rejected {draws-len(accepted)}")
print(f"SCATTER c11, c13, c33 (%): {spread[0]:.1f}, {spread[2]:.1f}, "
      f"{spread[3]:.1f}")
print(f"SCATTER e31, e33, e15 (%): {spread[6]:.1f}, {spread[7]:.1f}, "
      f"{spread[8]:.1f}")
print(f"SCATTER eps11S, eps33S (%): {spread[9]:.1f}, {spread[10]:.1f}")
print("all tests passed")
```

It prints:

```
INPUT s11 s12 s13 s33 s44 s66 (1/TPa): 8.0 -2.4 -5.0 16.0 18.0 9.0
INPUT d31 d33 d15 (pC/N): -35.0 85.0 400.0
INPUT eps11T, eps33T (eps0): 3000, 170
eps11T, eps33T (pF/m): 26562.6, 1505.2
s11+s12, s11-s12 (1/TPa): 5.60, 10.40
Delta (1/TPa^2): 39.60
c11+c12, c11-c12 (GPa): 404.04, 96.15
c11, c12, c13 (GPa): 250.10, 153.94, 126.26
c33, c44, c66 (GPa): 141.41, 55.56, 111.11
e31, e33, e15 (C/m^2): -3.409, 3.182, 22.222
eps11S, eps33S (pF/m): 17673.7, 996.1
eps11S, eps33S (eps0): 1996.1, 112.5
c33 at constant D (GPa): 151.58
k31, k33, kp, k15: 0.319 0.548 0.539 0.578
largest axial k: 0.5816
stress ratio T1/T3 at largest axial k: -1.071
common factor on all d at the limit: 1.719
random sets: 6000, accepted 295, rejected 5705
rejected sets that pass all usual checks: 139
SET A d31 (pC/N): 35, fails at eps33S
SET A k31, k33, kp, k15: 0.319 0.548 0.539 0.578
SET A eps33S: -2008.9 pF/m = -226.9 eps0
SET A clamped energy at 1 kV/cm: -10.04 J/m^3
SET B d15 (pC/N): 700, fails at eps11S
SET B eps11S: -659.7 pF/m = -74.5 eps0
SET B negative eigenvalues: 2, det sign +1
DOMAINS 90-degree fraction (%): 1.0
DOMAINS eps33T, eps33S (eps0): 198.3, 141.8
DOMAINS change of eps33S, e33, c33 (%): 26.07, 0.56, 0.16
HEAT T (K), C (J/m^3K): 300, 3.0e+06
HEAT alpha1, alpha3 (1/K): 1.5e-05, -1.0e-05
HEAT pyroelectric coefficient (C/m^2K): -2.0e-04
HEAT adiabatic change of eps33S, e31, e33, c33 (%): -0.04, -0.94, 0.50, 0.40
FIELD (kV/cm), P_s (uC/cm^2): 1, 25
FIELD dP/P_s, susceptibility change (%): 0.060, -0.179
MISMATCH (K), soft-temperature offset (K): 5, 60
MISMATCH change of eps11T, eps11S (%): -7.69, -11.56
SCATTER of inputs (%): 3, draws 4000, rejected 0
SCATTER c11, c13, c33 (%): 10.9, 16.3, 11.7
SCATTER e31, e33, e15 (%): 19.5, 17.1, 4.1
SCATTER eps11S, eps33S (%): 5.6, 5.2
all tests passed
```
